\section*{Lateral overgrowth above an inhibitor wall: comments on each step}

\paragraph{On the statement.}
A resist strip of height $b$ and width $w$ stands between two growth areas. A film grows on both areas to a height $h$, measured from their common starting plane. The claim is that for $h>b$ each film reaches a distance $h-b$ over the resist, and that the opening between the two films persists exactly when
\begin{equation}
h<b+\frac{w}{2}.
\label{eq:claim}
\end{equation}
The opening is the gap between the two films. Its width is measured along the top of the resist and equals $w$ before overgrowth begins.

\paragraph{On ``initially flush''.}
The starting surface of the film and the surface beneath the resist lie in one plane, $y=0$. The resist fills $0<x<w$, $0<y<b$. The growth areas are the half-planes $x\le 0$ and $x\ge w$ at $y=0$. Nothing varies along the third direction, $z$. Projecting a path onto the $xy$ plane cannot lengthen it, so shortest paths may be sought in that plane.

\paragraph{On ``isotropic growth''.}
Three premises define the model.
\begin{enumerate}
\item Every exposed film surface receives a saturating dose in each cycle.
\item One cycle adds all points that can be reached from the film by a path of length at most $g$ that enters neither the resist nor the substrate. The length $g$ is the growth per cycle, equal in all directions.
\item The resist keeps its shape, and no film nucleates on it.
\end{enumerate}
The second premise also covers the edge of a film. An edge point has no lateral face of its own, yet points beside it lie within reach $g$ and are added.

\paragraph{On adding up the cycles.}
Let $d(P)$ be the length of the shortest allowed path from the growth areas to the point $P$. After $N$ cycles the film is the set
\begin{equation}
d(P)\le h,\qquad h=Ng .
\label{eq:set}
\end{equation}
The proof is by induction, starting from the growth areas themselves, where $d=0$. Suppose that the film after $n$ cycles is the set $d\le ng$. A point added in the next cycle lies within a path length $g$ of this film, so its distance is at most $(n+1)g$. Conversely, take a point with $d\le (n+1)g$ and cut its shortest path at a length $g$ before the end, or at its start if the path is shorter than $g$. The cut point has $d\le ng$ and belongs to the film, so the next cycle reaches the chosen point. This proves \eqref{eq:set}.

\paragraph{On the meaning of $h$.}
For a point with $x\le0$ or $x\ge w$, every path from the plane $y=0$ has a length of at least $y$, and the vertical path attains this length. Hence $d=y$ there, and the film has a flat top at $y=h$. As long as $h\le b$, the resist side faces confine the film.

\paragraph{On the path around the wall.}
Take a point $(x,y)$ above the resist, with $0<x<w$ and $y\ge b$. A path to it must enter the column above the resist through $x=0$ or through $x=w$. Suppose that its last entry is through $x=0$, at height $s$. Since the resist blocks lower entries, $s\ge b$. The part before this entry has a length of at least $s$, and the part after it is at least as long as a straight segment. The total length is therefore at least
\begin{equation}
f(s)=s+\sqrt{x^2+(y-s)^2}.
\end{equation}
Its derivative is
\begin{equation}
f'(s)=1-\frac{y-s}{\sqrt{x^2+(y-s)^2}}>0,
\label{eq:derivative}
\end{equation}
because $x>0$ makes the root larger than $|y-s|$. The smallest permitted value, $s=b$, thus gives the lower bound
\begin{equation}
d_{\mathrm L}(x,y)=b+\sqrt{x^2+(y-b)^2}.
\label{eq:left}
\end{equation}
A path up the resist side face to $(0,b)$, followed by a straight segment to $(x,y)$, has this length. The segment stays at or above the resist top, so the path is allowed and the bound is attained.

Reflection about $x=w/2$ gives the distance for entry from the right:
\begin{equation}
d_{\mathrm R}(x,y)=b+\sqrt{(w-x)^2+(y-b)^2}.
\end{equation}
The distance that determines growth is $d=\min(d_{\mathrm L},d_{\mathrm R})$.

\paragraph{On the rounded edge.}
For $h>b$, setting $d_{\mathrm L}=h$ in \eqref{eq:left} gives the front of the left film before the two films meet:
\begin{equation}
x^2+(y-b)^2=(h-b)^2,\qquad x\ge0,\quad y\ge b .
\label{eq:circle}
\end{equation}
This is a quarter circle centred on the top edge of the resist. With $\theta$ measured from the vertical, its points are
\begin{equation}
x=(h-b)\sin\theta,\qquad y=b+(h-b)\cos\theta,\qquad 0\le\theta\le\frac{\pi}{2}.
\end{equation}
At fixed $\theta$, differentiation with respect to $h$ gives $(\sin\theta,\cos\theta)$. This is the outward unit normal of the circle. The curved front therefore advances along its normal by the same amount as the flat top, as isotropy requires. At $\theta=0$ the arc joins the flat top with a common tangent.

\paragraph{On ``spreads sideways by $h-b$''.}
The largest $x$ on the arc occurs at $\theta=\pi/2$, that is, at $y=b$. The lateral spread is
\begin{equation}
\ell=h-b\qquad(h>b).
\label{eq:spread}
\end{equation}
The height $b$ is subtracted once because the shortest path spends a length $b$ on the climb to the resist edge. The remaining length $h-b$ is available for the lateral run.

\paragraph{On where to measure the opening.}
Before the films meet, the gap between them at a height $y$ with $b\le y\le h$ is
\begin{equation}
W(y)=w-2\sqrt{(h-b)^2-(y-b)^2}.
\label{eq:gap}
\end{equation}
For $b<y<h$ its derivative is
\begin{equation}
\frac{dW}{dy}=\frac{2(y-b)}{\sqrt{(h-b)^2-(y-b)^2}}>0 .
\end{equation}
The gap is therefore narrowest at the resist top, where
\begin{equation}
W(b)=w-2(h-b).
\label{eq:neck}
\end{equation}
The factor 2 counts the two films that approach each other.

\paragraph{On ``stays open only for''.}
For $h>b$, the width \eqref{eq:neck} is positive exactly when $h<b+w/2$. For $h\le b$ there is no overgrowth, the opening has its full width $w$, and the same inequality holds because $w>0$. Both cases together prove \eqref{eq:claim}. At
\begin{equation}
h_{\mathrm c}=b+\frac{w}{2}
\label{eq:closure}
\end{equation}
the films touch at the middle of the resist top, so equality belongs to the closed state.

\paragraph{On what remains after contact.}
At a given height, $d=\min(d_{\mathrm L},d_{\mathrm R})$ is largest at the centre, $x=w/2$. For $h\ge h_{\mathrm c}$ the bottom of the remaining notch therefore lies at
\begin{equation}
y_{\mathrm n}=b+\sqrt{(h-b)^2-\frac{w^2}{4}} .
\label{eq:notch}
\end{equation}
The notch can still be visible from above while its bottom has left the resist. An indentation in the film top is thus no proof that the resist is accessible.

Above the resist, and above the growth areas, $d$ increases with $y$. If a point is uncovered, all points vertically above it are uncovered too. The model therefore encloses no void, and no part of the film surface is cut off from the gas by geometry.

\paragraph{On the numbers: TiO$_2$ beside a resist wall.}
Consider a model TiO$_2$ film on both sides of a resist strip with a height $b$ of 50 nm and a width $w$ of 100 nm. The growth per cycle is assumed to be 0.05 nm, and the process runs for 1500 cycles. By \eqref{eq:set} the film height is
\begin{equation}
h=Ng=\text{75 nm}.
\end{equation}
This exceeds the resist height, so \eqref{eq:spread} gives a spread of 25 nm from each side. By \eqref{eq:neck} the opening that remains at the resist top is 50 nm wide.

With an inert surface strip of zero height in place of the wall, $b=0$ and the spread from each side would be $h$ itself. Since $2h>w$ here, that opening would already be closed. The wall keeps it open at this film height.

From \eqref{eq:closure}, closure occurs at
\begin{equation}
h_{\mathrm c}=b+\frac{w}{2}=\text{100 nm}.
\end{equation}
At the assumed growth per cycle, the opening persists for fewer than 2000 cycles.